**Constraint counting in a fully bonded SiO2 network**

Per SiO2 unit, 4 bond lengths and 5 independent O-Si-O angles balance 9 degrees of freedom when the Si-O-Si angles are released; holding those angles gives 11 constraints. Here \(r\) is the number of neighbours of an atom, \(N\) the number of atoms, \(C\) the number of constraints and \(R\) the rank of their gradient matrix, so there are \(3N-R\) zero modes and \(C-R\) redundancies. The program asserts the local rule of \(2r-3\) independent angles for randomly directed bonds with \(r=2\) to 6, the relation among the six angles of a regular tetrahedron, and the six rigid motions of SiO4. It compares the constraint gradients with finite differences. For a randomly displaced periodic network of 64 units in a fixed cell, it asserts the constraint counts, the zero modes and the unmet fraction of the summed squares of random demands. The output shows 3 zero modes and 3 redundancies with the oxygen angles released, and 131 redundancies with all angles held. The undisplaced symmetric network has 48 of each, so balance fixes their difference and not their separate values.

## Check in Python

```python
"""Constraint counting in a fully bonded SiO2 network.

Result under test: per SiO2 unit, 4 bond lengths + 5 independent O-Si-O
angles = 9 constraints, equal to the 9 degrees of freedom, once the Si-O-Si
angles are released. Holding those two angles as well gives 11 constraints.

Symbols: r = number of neighbours of an atom; N = number of atoms;
C = number of constraints; rank = number of independent constraints;
zero modes = 3N - rank; redundancies = C - rank.
Lengths are in units of the ideal Si-O distance. Angles enter as cosines.
The periodic cell is fixed, so three translations are always zero modes.
"""
from itertools import combinations
import numpy as np

rng = np.random.default_rng(12)


def separation(pos, i, j, box):
    d = pos[j] - pos[i]
    return d - box * np.round(d / box)


def build_network(cells):
    """Si on diamond sites, O halfway between neighbouring Si atoms."""
    edge = 8 / np.sqrt(3)
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    arms = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
    silicon, oxygen = [], []
    for shift in np.ndindex(cells, cells, cells):
        for site in fcc + np.array(shift):
            silicon += [site, site + arms[0]]
            oxygen += [site + arm / 2 for arm in arms]
    pos = edge * np.array(silicon + oxygen)
    box = edge * cells
    n_si = len(silicon)
    neighbours = [[] for _ in pos]
    for i in range(n_si):
        for j in range(n_si, len(pos)):
            if np.linalg.norm(separation(pos, i, j, box)) < 1.2:
                neighbours[i].append(j)
                neighbours[j].append(i)
    return pos, box, n_si, neighbours


def list_constraints(neighbours, n_si, si_angles, o_angles):
    """Bonds as (i, j); angles as (centre, j, k)."""
    bonds = [(i, j) for i in range(n_si) for j in neighbours[i]]
    angles = []
    for i, near in enumerate(neighbours):
        limit = si_angles if i < n_si else o_angles
        angles += [(i, j, k) for j, k in list(combinations(near, 2))[:limit]]
    return bonds + angles


def values(pos, box, constraints):
    result = []
    for item in constraints:
        a = separation(pos, item[0], item[1], box)
        if len(item) == 2:
            result.append(np.linalg.norm(a))
        else:
            b = separation(pos, item[0], item[2], box)
            result.append(a @ b / np.linalg.norm(a) / np.linalg.norm(b))
    return np.array(result)


def gradient_matrix(pos, box, constraints):
    matrix = np.zeros((len(constraints), len(pos), 3))
    for row, item in zip(matrix, constraints):
        i, j = item[:2]
        a = separation(pos, i, j, box)
        la = np.linalg.norm(a)
        u = a / la
        if len(item) == 2:
            row[j] += u
            row[i] -= u
        else:
            k = item[2]
            b = separation(pos, i, k, box)
            lb = np.linalg.norm(b)
            v = b / lb
            cosine = u @ v
            grad_j = (v - cosine * u) / la
            grad_k = (u - cosine * v) / lb
            row[j] += grad_j
            row[k] += grad_k
            row[i] -= grad_j + grad_k
    return matrix.reshape(len(constraints), -1)


def rank_and_gap(matrix):
    s = np.linalg.svd(matrix, compute_uv=False)
    rank = int(np.sum(s > 1e-9))
    return rank, (s[rank - 1] if rank else 0.0)


# Local angle rule, measured on isolated stars of bonds.
print("LOCAL COUNTS (pure numbers)")
angle_rank = {}
for r in range(2, 7):
    star = np.vstack([np.zeros(3), rng.normal(size=(r, 3))])
    pairs = [(0, j, k) for j, k in combinations(range(1, r + 1), 2)]
    angle_rank[r] = rank_and_gap(gradient_matrix(star, 1e3, pairs))[0]
    assert angle_rank[r] == 2 * r - 3
    print(f"r = {r}: angles drawn {len(pairs)}, independent {angle_rank[r]}")

tetrahedron = np.array([[0, 0, 0], [1, 1, 1], [1, -1, -1],
                        [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
six = [(0, j, k) for j, k in combinations(range(1, 5), 2)]
tetra_gradients = gradient_matrix(tetrahedron, 1e3, six)
tetra_rank = rank_and_gap(tetra_gradients)[0]
five_rank = rank_and_gap(tetra_gradients[:5])[0]
assert tetra_rank == five_rank == 5
relation_error = np.max(np.abs(tetra_gradients.sum(axis=0)))
assert relation_error < 1e-12
sio4 = [(0, j) for j in range(1, 5)] + six
sio4_rank = rank_and_gap(gradient_matrix(tetrahedron, 1e3, sio4))[0]
assert tetrahedron.size - sio4_rank == 6
straight = np.array([[0, 0, 0], [1, 0, 0], [-1, 0, 0]], dtype=float)
straight_rank = rank_and_gap(gradient_matrix(straight, 1e3, [(0, 1, 2)]))[0]
assert straight_rank == 0
print(f"regular tetrahedron: independent angles {tetra_rank}")
print(f"SiO4: coordinates {tetrahedron.size}, independent constraints {sio4_rank}")
print(f"SiO4: rigid motions left {tetrahedron.size - sio4_rank}")
print(f"straight Si-O-Si: first-order cosine constraints {straight_rank}")

# Gradients against central finite differences on a small network.
small, small_box, small_si, small_near = build_network(1)
small = small + rng.uniform(-0.15, 0.15, small.shape)
checked = list_constraints(small_near, small_si, 6, 1)
direction = rng.normal(size=small.shape)
step = 1e-5
numeric = (values(small + step * direction, small_box, checked)
           - values(small - step * direction, small_box, checked)) / (2 * step)
analytic = gradient_matrix(small, small_box, checked) @ direction.ravel()
gradient_error = np.max(np.abs(numeric - analytic))
assert gradient_error < 1e-6

# Periodic network, with symmetry removed by random displacements.
ideal, box, units, near = build_network(2)
coordination = [len(x) for x in near]
assert set(coordination[:units]) == {4}
assert set(coordination[units:]) == {2}
assert len(ideal) == 3 * units
amplitude = 0.15
generic = ideal + rng.uniform(-amplitude, amplitude, ideal.shape)
freedom = generic.size
print("PERIODIC NETWORK (pure numbers unless stated)")
print(f"SiO2 units {units}, atoms {len(ideal)}, degrees of freedom {freedom}")
print(f"degrees of freedom per unit {freedom / units:g}")
print(f"mean coordination {np.mean(coordination):.4f}")
print(f"maximum displacement per coordinate {amplitude} Si-O distances")

cases = [("bonds only", 0, 0, 4),
         ("oxygen angle released", 5, 0, 9),
         ("all angles held", 5, 1, 11)]
for label, si_angles, o_angles, hand_count in cases:
    constraints = list_constraints(near, units, si_angles, o_angles)
    matrix = gradient_matrix(generic, box, constraints)
    rank, gap = rank_and_gap(matrix)
    count = len(constraints)
    zero_modes, redundant = freedom - rank, count - rank
    assert count == hand_count * units
    expected_zero = max(freedom - hand_count * units, 3)
    assert zero_modes == expected_zero
    assert gap > 1e-7
    print(f"{label}: constraints {count}, per unit {count / units:g}")
    print(f"  independent {rank}, zero modes {zero_modes}, redundant {redundant}")
    print(f"  smallest nonzero singular value {gap:.2e}")
    if si_angles:
        # Ask for random small changes of all constraint values at once.
        demands = rng.normal(size=(count, 400))
        moves = np.linalg.lstsq(matrix, demands, rcond=1e-10)[0]
        unmet = np.sum((demands - matrix @ moves)**2) / np.sum(demands**2)
        predicted = ((hand_count - 9) * units + 3) / (hand_count * units)
        # Sampling scatter is about 4 percent for three redundancies.
        assert abs(unmet / predicted - 1) < 0.2
        print(f"  unmet squared demand: measured {unmet:.4f}, counted {predicted:.4f}")

# Symmetry adds zero modes and redundancies in equal number.
released = list_constraints(near, units, 5, 0)
ideal_rank = rank_and_gap(gradient_matrix(ideal, box, released))[0]
ideal_zero = freedom - ideal_rank
ideal_redundant = len(released) - ideal_rank
assert ideal_zero > 3 and ideal_zero == ideal_redundant
print("IDEAL SYMMETRIC NETWORK, OXYGEN ANGLE RELEASED")
print(f"zero modes {ideal_zero}, redundant constraints {ideal_redundant}")
print(f"largest gradient error in finite-difference test {gradient_error:.1e}")
print("all tests passed")
```

It prints:

```
LOCAL COUNTS (pure numbers)
r = 2: angles drawn 1, independent 1
r = 3: angles drawn 3, independent 3
r = 4: angles drawn 6, independent 5
r = 5: angles drawn 10, independent 7
r = 6: angles drawn 15, independent 9
regular tetrahedron: independent angles 5
SiO4: coordinates 15, independent constraints 9
SiO4: rigid motions left 6
straight Si-O-Si: first-order cosine constraints 0
PERIODIC NETWORK (pure numbers unless stated)
SiO2 units 64, atoms 192, degrees of freedom 576
degrees of freedom per unit 9
mean coordination 2.6667
maximum displacement per coordinate 0.15 Si-O distances
bonds only: constraints 256, per unit 4
  independent 256, zero modes 320, redundant 0
  smallest nonzero singular value 2.52e-01
oxygen angle released: constraints 576, per unit 9
  independent 573, zero modes 3, redundant 3
  smallest nonzero singular value 2.64e-03
  unmet squared demand: measured 0.0053, counted 0.0052
all angles held: constraints 704, per unit 11
  independent 573, zero modes 3, redundant 131
  smallest nonzero singular value 9.00e-02
  unmet squared demand: measured 0.1875, counted 0.1861
IDEAL SYMMETRIC NETWORK, OXYGEN ANGLE RELEASED
zero modes 48, redundant constraints 48
largest gradient error in finite-difference test 2.0e-09
all tests passed
```
